# Lanczos Recursion for the Full Bethe-Salpeter Hamiltonian in Its Positive Metric: a program that tests the result

```python
# Lanczos for the full Bethe-Salpeter Hamiltonian H=[[R,C],[-C*,-R*]] = F Hbar (Rydberg units).
# If Hbar>0, H is self-adjoint in (x,y)=x^+ Hbar y. Starting from v=FP, P=(p,p*):
#   G(z)=P'^+ (z-H)^-1 F P ~ |v| sum_j c'_j [(z-T)^-1]_{j0},  c'_j=P'^+ q_j,  alpha=-e^2 G, e^2=2.
# T: tridiagonal, zero diagonal a_j, off-diagonal b_j. For P'=P the c_j follow from the b_j and,
# for an even number m of vectors, G = |v|^2/z times a continued fraction.
import numpy as np
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.constants import physical_constants as pc, alpha as fine
from pyscf import gto, scf, ao2mo
scf.hf.MUTE_CHKFILE = True
E2 = 2.0
RY_EV = pc['Rydberg constant times hc in eV'][0]

def blocks(R, C):
    Hb = np.block([[R, C], [C.conj(), R.conj()]])
    F = np.r_[np.ones(len(R)), -np.ones(len(R))]
    return Hb, F, F[:, None]*Hb

def lanczos_full(Hb, F, v, m, reorth):
    Q = np.zeros((len(v), m), dtype=np.result_type(Hb, v)); W = Q.copy()
    a = np.zeros(m); b = np.zeros(m-1)
    w = Hb@v; nrm = np.sqrt(np.vdot(v, w).real); Q[:, 0] = v/nrm; W[:, 0] = w/nrm
    for j in range(m):
        r = F*W[:, j]; a[j] = np.vdot(W[:, j], r).real
        if j == m-1: break
        r = r - a[j]*Q[:, j] - (b[j-1]*Q[:, j-1] if j else 0)
        for _ in range(2 if reorth else 0):
            r = r - Q[:, :j+1]@(W[:, :j+1].conj().T@r)
        w = Hb@r; b[j] = np.sqrt(np.vdot(r, w).real)
        Q[:, j+1] = r/b[j]; W[:, j+1] = w/b[j]
    return nrm, Q, a, b

def lanczos_half(R, C, p, lefts, m):
    # half-length vectors, q_j=(x, s x*); returns |v|, b_1..b_{m-1}, projections on (l, l*)
    r = p.copy(); s = -1; prev = 0*p; norms = []; proj = np.zeros((len(lefts), m), complex)
    for j in range(m):
        w = R@r + s*(C@r.conj()); b2 = 2*np.vdot(r, w).real
        if b2 <= 0: raise ArithmeticError(j)
        bj = np.sqrt(b2); norms.append(bj); x = r/bj; w = w/bj
        t = np.conj(lefts)@x; proj[:, j] = t + s*t.conj()
        r = w - (bj*prev if j else 0); prev = x; s = -s
    return norms[0], np.array(norms[1:]), proj

def g_projected(nrm, a, b, c, m, zs):
    out = []; e0 = np.zeros(m, complex); e0[0] = 1
    for z in np.atleast_1d(zs):
        ab = np.zeros((3, m), complex); ab[0, 1:] = -b[:m-1]; ab[2, :-1] = -b[:m-1]; ab[1] = z - a[:m]
        out.append(nrm*(c[:m]@solve_banded((1, 1), ab, e0)))
    return np.array(out)

def g_fraction(nrm, b, m, z):
    den = z + 0j
    for bj in b[:m-1][::-1]: den = z - bj**2/den
    return nrm**2/(z*den)

def c_from_b(nrm, b, m):
    c = np.zeros(m); c[1] = nrm/b[0]
    for j in range(2, m-1, 2): c[j+1] = -b[j-1]*c[j-1]/b[j]
    return c

tri = lambda a, b, m: np.diag(a[:m]) + np.diag(b[:m-1], 1) + np.diag(b[:m-1], -1)
mpow = np.linalg.matrix_power

# ---------- complex random model ----------
rng = np.random.default_rng(3); N = 6
cg = lambda *s: rng.normal(size=s) + 1j*rng.normal(size=s)
g1, g2 = cg(N, N), cg(N, N)
R = np.diag(np.linspace(1, 2.5, N)) + 0.025*(g1 + g1.conj().T); C = 0.025*(g2 + g2.T)
Hb, F, H = blocks(R, C); I = np.eye(2*N)
assert np.linalg.eigvalsh(Hb)[0] > 0
p, pl = cg(N), cg(N); P = np.r_[p, p.conj()]; PL = np.r_[pl, pl.conj()]
z = 1.4 + 0.07j
direct = lambda L, Rv, zz: np.vdot(L, np.linalg.solve(zz*I - H, F*Rv))
lam, V = np.linalg.eig(H); assert abs(lam.imag).max() < 1e-11
lam = lam.real; assert abs(np.sort(lam) + np.sort(lam)[::-1]).max() < 1e-11
fn = np.einsum('ik,i,ik->k', V.conj(), F, V).real
assert np.all(fn*lam > 0)
assert abs(np.sum(abs(P.conj()@V)**2/fn/(z - lam)) - direct(P, P, z)) < 1e-10
nrm, Q, a, b = lanczos_full(Hb, F, F*P, 2*N, False)
assert abs(Q.conj().T@Hb@Q - I).max() < 1e-8 and abs(Q.conj().T@Q - I).max() > 0.05
assert abs(Q.conj().T@Hb@H@Q - tri(a, b, 2*N)).max() < 1e-8 and abs(a).max() < 1e-9
for j in range(2*N): assert abs(Q[N:, j] - (-1)**(j+1)*Q[:N, j].conj()).max() < 1e-9
c = P.conj()@Q; cl = PL.conj()@Q
nh, bh, ph = lanczos_half(R, C, p, np.array([p, pl]), 2*N)
assert abs(nh - nrm) < 1e-12 and abs(bh - b).max() < 1e-8
assert abs(ph[0] - c).max() < 1e-8 and abs(ph[1] - cl).max() < 1e-8
assert abs(c - c_from_b(nrm, b, 2*N)).max() < 1e-8
assert abs(cl[0::2].real).max() < 1e-8 and abs(cl[1::2].imag).max() < 1e-8 and abs(cl[0::2]).max() > 0.05
assert abs(g_fraction(nrm, b, 2*N, z) - direct(P, P, z)) < 1e-8
assert abs(g_projected(nrm, a, b, cl, 2*N, z)[0] - direct(PL, P, z)) < 1e-8
for m in (2, 4, 6): assert abs(g_projected(nrm, a, b, c, m, z)[0] - g_fraction(nrm, b, m, z)) < 1e-9
assert abs(g_projected(nrm, a, b, c, 3, z)[0] - g_fraction(nrm, b, 3, z)) > 1e-3
ratio_f = abs(g_fraction(nrm, b, 3, 1e-4)/g_fraction(nrm, b, 3, 1e-3))
gp = g_projected(nrm, 0*a, b, c, 3, [1e-4, 1e-3]); ratio_p = abs(gp[0]/gp[1])
assert abs(ratio_f - 100) < 0.5 and abs(ratio_p - 1) < 1e-4
m = 4; T = tri(a, b, m)
for n in range(2*m + 2):
    d = np.vdot(P, mpow(H, n)@(F*P)) - nrm*(c[:m]@mpow(T, n)[:, 0])
    want = nrm**2*np.prod(b[:m])**2 if n == 2*m + 1 else 0
    assert abs(d - want) < 1e-11*nrm**2*3.0**n
for n in range(m + 1):
    d = np.vdot(PL, mpow(H, n)@(F*P)) - nrm*(cl[:m]@mpow(T, n)[:, 0])
    assert abs(d - (nrm*cl[m]*np.prod(b[:m]) if n == m else 0)) < 1e-9
assert abs(cl[m]) > 1e-3
stat = np.vdot(P, np.linalg.solve(Hb, P)).real
part = [-g_projected(nrm, a, b, c, k, 0.0)[0].real for k in range(2, 2*N + 1, 2)]
assert np.all(np.diff(part) > 0) and abs(part[-1] - stat) < 1e-8
assert abs(np.array(part) - np.cumsum(abs(c)**2)[1::2]).max() < 1e-8
Pr = np.r_[p, 0*p]; n2, Q2, a2, b2 = lanczos_full(Hb, F, F*Pr, 2*N, True); c2 = Pr.conj()@Q2
assert abs(a2[0]) > 0.5 and abs(tri(a2, b2, 2*N)@c2 - n2*I[0]).max() < 1e-8
assert abs(g_projected(n2, a2, b2, c2, 2*N, z)[0] - direct(Pr, Pr, z)) < 1e-8
print(f"model: odd m=3, |G(1e-4 Ry)/G(1e-3 Ry)| fraction {ratio_f:.2f}, projected {ratio_p:.6f}")
print(f"model: max|a_j| start FP {abs(a).max():.1e} Ry; a_0 start (p,0) {a2[0]:.4f} Ry")
Ru = np.diag([1, 1.5, 2.0]); Cu = np.diag([0.2, -1.8, 0.3]) + 0.1*(1 - np.eye(3))
Hu = blocks(Ru, Cu); imag_max = abs(np.linalg.eigvals(Hu[2]).imag).max()
assert np.linalg.eigvalsh(Hu[0])[0] < 0 and imag_max > 0.1
stop = None
try: lanczos_half(Ru, Cu, np.array([1, 0.3, 1.0]), np.ones((1, 3)), 6)
except ArithmeticError as err: stop = err.args[0]
assert stop is not None
print(f"unstable model: max Im(lambda) {imag_max:.4f} Ry, b^2<=0 at vector j={stop}")
Hr = blocks(np.diag([1, -0.5]), np.array([[0, 0.1], [0.1, 0]]))
assert np.linalg.eigvalsh(Hr[0])[0] < 0 and abs(np.linalg.eigvals(Hr[2]).imag).max() < 1e-12

# ---------- formic acid ----------
rCO, rCO2, rCH, rOH, aOCO, aHCO, aCOH = 2.27, 2.54, 2.07, 1.83, 125., 124., 106.
pol = lambda r, t: r*np.array([np.cos(np.radians(t)), np.sin(np.radians(t)), 0])
O2 = pol(rCO2, aOCO)
mol = gto.M(atom=[('C', (0, 0, 0)), ('O', tuple(pol(rCO, 0))), ('O', tuple(O2)), ('H', tuple(pol(rCH, -aHCO))),
                  ('H', tuple(O2 + pol(rOH, aOCO - 180 + aCOH)))], basis='6-31g*', unit='Bohr', verbose=0)
print(f"HCOOH bonds C=O {rCO} C-O {rCO2} C-H {rCH} O-H {rOH} bohr")
print(f"angles OCO {aOCO} HC=O {aHCO} COH {aCOH} deg; basis 6-31G*, {mol.nao} functions")
eri = mol.intor('int2e'); eri8 = ao2mo.restore(8, eri, mol.nao); rint = mol.intor('int1e_r')
hcore = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
def run_hf(force):
    mf = scf.RHF(mol); mf._eri = eri8; mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-8; mf.max_cycle = 100
    mf.get_hcore = lambda *args: hcore + 0.5*force*rint[0]
    mf.kernel(); assert mf.converged
    return mf
mf = run_hf(0.0); mo = mf.mo_coeff; eps = 2*mf.mo_energy; no = mol.nelectron//2; nb = mol.nao; nv = nb - no
for _ in range(4): eri = np.tensordot(eri, mo, axes=(0, 0))
eri *= 2
o, v = slice(0, no), slice(no, nb)
dip = np.sqrt(2)*np.einsum('xmn,mi,na->xia', rint, mo[:, o], mo[:, v])
K = eri[o, v, o, v]
def bse(e, Woovv, Wovov, nf):
    s = slice(nf, no); n = (no - nf)*nv
    D = (e[v][None, :] - e[o][:, None])[s].ravel()
    A = (2*K - Woovv.transpose(0, 2, 1, 3))[s, :, s, :].reshape(n, n) + np.diag(D)
    B = (2*K - Wovov.transpose(0, 3, 2, 1))[s, :, s, :].reshape(n, n)
    return A, B, dip[:, s].reshape(3, n)
# prefactor: TDHF kernel against finite-field Hartree-Fock
A, B, d = bse(eps, eri[o, o, v, v], K, 0)
n0, b0, p0 = lanczos_half(A, B, d[0], d[:2], 800); c0 = c_from_b(n0, b0, 800)
lan = E2*np.array([c0@c0, p0[1].real@c0]); force = 0.002
pos = [np.einsum('xmn,mn->x', rint, run_hf(s*force).make_rdm1()) for s in (1, -1)]
ff = -E2*(pos[0] - pos[1])[:2]/(2*force)
assert abs(lan - ff).max() < 2e-4*ff[0]   # central difference error is of order force^2
print(f"TDHF Lanczos alpha_xx {lan[0]:.4f} alpha_yx {lan[1]:.4f} bohr^3")
print(f"finite field ({force} Ry/bohr) alpha_xx {ff[0]:.4f} alpha_yx {ff[1]:.4f} bohr^3")
# G0W0@HF and static W from the RPA poles
D = (eps[v][None, :] - eps[o][:, None]).ravel(); Km = K.reshape(no*nv, no*nv); sD = np.sqrt(D)
w2, Z = np.linalg.eigh(sD[:, None]*(np.diag(D) + 4*Km)*sD[None, :]); Om = np.sqrt(w2)
vp = eri[:, :, o, v].reshape(nb, nb, no*nv)
M = np.sqrt(2)*(vp.reshape(nb*nb, -1)@(sD[:, None]*Z/np.sqrt(Om))).reshape(nb, nb, -1)
poles = eps[:, None] + np.where(np.arange(nb) < no, -1, 1)[:, None]*Om[None, :]
sig = lambda q, w: np.sum(M[q]**2/(w - poles))
Zf = np.array([1/(1 + np.sum(M[q]**2/(eps[q] - poles)**2)) for q in range(nb)])
eqp = eps + Zf*np.array([sig(q, eps[q]) for q in range(nb)])
mid = 0.5*(eps[no-1] + eps[no]); t, wt = np.polynomial.legendre.leggauss(60); quad = 0; u = vp[no-1]
for nu, wq in zip(2*(1 + t)/(1 - t), wt*4/(1 - t)**2):
    Wc = -np.einsum('qk,kq->q', u, np.linalg.solve(np.diag((D**2 + nu**2)/(4*D)) + Km, u.T))
    quad -= wq*np.sum(Wc*(mid - eps)/((mid - eps)**2 + nu**2))/np.pi
assert abs(quad - sig(no-1, mid)) < 1e-7
Woovv = eri[o, o, v, v] - 2*np.tensordot(M[o, o]/Om, M[v, v], axes=(2, 2))
Wovov = K - 2*np.tensordot(M[o, v]/Om, M[o, v], axes=(2, 2))
assert abs(Wovov.reshape(Km.shape) - (Km - 4*Km@np.linalg.solve(np.diag(D) + 4*Km, Km))).max() < 1e-9
print(f"HF HOMO {eps[no-1]:.4f} LUMO {eps[no]:.4f} Ry; G0W0 HOMO {eqp[no-1]:.4f} LUMO {eqp[no]:.4f} Ry")
A, B, d = bse(eqp, Woovv, Wovov, 3); Hb, F, H = blocks(A, B)
lo = np.linalg.eigvalsh(A + B)[0], np.linalg.eigvalsh(A - B)[0]; assert min(lo) > 0
print(f"pairs {len(A)}; lowest eigenvalue R+C {lo[0]:.4f} Ry, R-C {lo[1]:.4f} Ry")
lam, V = np.linalg.eig(H); assert abs(lam.imag).max() < 1e-9
Px, Py = np.r_[d[0], d[0]], np.r_[d[1], d[1]]
eta = 0.03; wg = np.linspace(0.4, 1.2, 161); zs = wg + 1j*eta
right = np.linalg.solve(V, F*Px)
ref = [-E2*((L@V*right)[None, :]/(zs[:, None] - lam[None, :])).sum(1) for L in (Px, Py)]
st = E2*np.array([L@np.linalg.solve(Hb, Px) for L in (Px, Py)])
print(f"largest excitation {lam.real.max():.3f} Ry; eta {eta} Ry; window {wg[0]}-{wg[-1]} Ry")
MM = 3000; nx, bx, px = lanczos_half(A, B, d[0], d[:2], MM); cx = c_from_b(nx, bx, MM); cy = px[1].real
assert abs(px[0, :20] - cx[:20]).max() < 1e-8 and abs(px[1, 0::2]).max() < 1e-12
print(f"|v|^2 {nx**2:.4f} Ry bohr^2; sum of f_xx = |v|^2/2 = {nx**2/2:.4f}")
print("b_1..b_6 (Ry): " + " ".join(f"{x:.4f}" for x in bx[:6]))
print("c_1,3,5,7 left x (bohr/Ry^0.5): " + " ".join(f"{x:.4f}" for x in px[0, 1:8:2].real))
print("c'_1,3,5,7 left y (bohr/Ry^0.5): " + " ".join(f"{x:.4f}" for x in cy[1:8:2]))
print("m | alpha_xx(0) alpha_yx(0) bohr^3 | max rel. error in window xx, yx (no reorth.)")
for m in (2, 4, 8, 20, 50, 100, 200, 400, 800, MM):
    axx = -E2*g_fraction(nx, bx, m, zs); ayx = -E2*g_projected(nx, np.zeros(m), bx, cy, m, zs)
    exx, eyx = [abs(x - r).max()/abs(r).max() for x, r in zip((axx, ayx), ref)]
    sxx, syx = E2*cx[:m]@cx[:m], E2*cy[:m]@cx[:m]
    assert axx.imag.min() > 0 and sxx < st[0]*(1 + 1e-9)
    print(f"{m:5d} | {sxx:.5f} {syx:.5f} | {exx:.1e} {eyx:.1e}")
assert exx < 1e-4 and eyx < 1e-4 and abs(sxx - st[0]) < 1e-7 and abs(syx - st[1]) < 1e-6
print(f"dense | {st[0]:.5f} {st[1]:.5f} bohr^3")
fn = np.einsum('ik,i,ik->k', V.conj(), F, V).real; lam = lam.real; fd = lam*abs(Px@V)**2/fn
assert abs(fd[lam > 0].sum() - nx**2/2) < 1e-7
pick = lambda e, f: [k for k in np.argsort(e) if e[k] > 0 and f[k] > 1e-6][:3]
mr = 370; nr, Qr, ar, br = lanczos_full(Hb, F, F*Px, mr, True)
assert abs(ar[:20]).max() < 1e-9 and abs(br[:20] - bx[:20]).max() < 1e-8
th, S = eigh_tridiagonal(ar, br); fl = nr**2*S[0]**2
et, Xt = np.linalg.eigh(A); ft = et*(d[0]@Xt)**2
assert lam[lam > 0].min() < et[0]
print(f"lowest state of any symmetry: full {lam[lam > 0].min():.4f} Ry, TDA {et[0]:.4f} Ry")
print(f"x-allowed states; Lanczos with reorthogonalization, m={mr}")
for k, l, q in zip(pick(lam, fd), pick(th, fl), pick(et, ft)):
    assert abs(lam[k] - th[l]) < 1e-6 and abs(fd[k] - fl[l]) < 1e-5
    print(f" dense {lam[k]:.5f} Ry f_xx {fd[k]:.4f} | Lanczos {th[l]:.5f} Ry f_xx {fl[l]:.4f}")
    print(f"   = {lam[k]*RY_EV:.3f} eV | TDA {et[q]:.5f} Ry = {et[q]*RY_EV:.3f} eV f_xx {ft[q]:.4f}")
print(f"TDA alpha_xx(0) {E2*2*d[0]@np.linalg.solve(A, d[0]):.4f} bohr^3, sum of f_xx {ft.sum():.4f}")
sigma = 4*np.pi*wg*axx.imag*fine/2; k = np.argmax(sigma)
print(f"c {2/fine:.3f} bohr Ry/hbar; peak in window at {wg[k]:.3f} Ry = {wg[k]*RY_EV:.2f} eV")
print(f"there Im alpha_xx {axx.imag[k]:.3f} bohr^3, sigma_xx {sigma[k]:.4f} bohr^2")
print("finished without a failed check")
```

Printed output:

```
model: odd m=3, |G(1e-4 Ry)/G(1e-3 Ry)| fraction 100.00, projected 1.000000
model: max|a_j| start FP 1.4e-15 Ry; a_0 start (p,0) 1.7262 Ry
unstable model: max Im(lambda) 1.0120 Ry, b^2<=0 at vector j=5
HCOOH bonds C=O 2.27 C-O 2.54 C-H 2.07 O-H 1.83 bohr
angles OCO 125.0 HC=O 124.0 COH 106.0 deg; basis 6-31G*, 46 functions
TDHF Lanczos alpha_xx 19.3624 alpha_yx -0.4377 bohr^3
finite field (0.002 Ry/bohr) alpha_xx 19.3624 alpha_yx -0.4376 bohr^3
HF HOMO -0.9360 LUMO 0.3545 Ry; G0W0 HOMO -0.8350 LUMO 0.2830 Ry
pairs 306; lowest eigenvalue R+C 0.4742 Ry, R-C 0.4255 Ry
largest excitation 8.989 Ry; eta 0.03 Ry; window 0.4-1.2 Ry
|v|^2 35.4513 Ry bohr^2; sum of f_xx = |v|^2/2 = 17.7257
b_1..b_6 (Ry): 3.6265 3.6230 4.5303 3.9752 4.8433 4.6610
c_1,3,5,7 left x (bohr/Ry^0.5): 1.6418 -1.3130 1.0777 -0.9934
c'_1,3,5,7 left y (bohr/Ry^0.5): 0.0174 0.0156 -0.1530 0.2047
m | alpha_xx(0) alpha_yx(0) bohr^3 | max rel. error in window xx, yx (no reorth.)
    2 | 5.39122 0.05730 | 9.7e-01 1.0e+00
    4 | 8.83929 0.01632 | 9.5e-01 1.0e+00
    8 | 13.13580 -0.72017 | 9.3e-01 1.0e+00
   20 | 17.68208 -0.48003 | 2.6e+00 1.0e+00
   50 | 19.00296 -0.39318 | 8.8e-01 2.3e+00
  100 | 19.01782 -0.47501 | 2.8e-01 1.1e+00
  200 | 19.01782 -0.47383 | 1.6e-02 2.6e-01
  400 | 19.01782 -0.47383 | 1.2e-13 5.2e-09
  800 | 19.01782 -0.47383 | 1.2e-13 3.7e-13
 3000 | 19.01782 -0.47383 | 1.2e-13 3.7e-13
dense | 19.01782 -0.47383 bohr^3
lowest state of any symmetry: full 0.4504 Ry, TDA 0.4525 Ry
x-allowed states; Lanczos with reorthogonalization, m=370
 dense 0.66721 Ry f_xx 0.3584 | Lanczos 0.66721 Ry f_xx 0.3584
   = 9.078 eV | TDA 0.69361 Ry = 9.437 eV f_xx 0.3925
 dense 0.77700 Ry f_xx 0.0264 | Lanczos 0.77700 Ry f_xx 0.0264
   = 10.572 eV | TDA 0.78551 Ry = 10.687 eV f_xx 0.0561
 dense 0.85892 Ry f_xx 0.2466 | Lanczos 0.85892 Ry f_xx 0.2466
   = 11.686 eV | TDA 0.86453 Ry = 11.763 eV f_xx 0.2904
TDA alpha_xx(0) 23.9276 bohr^3, sum of f_xx 23.6081
c 274.072 bohr Ry/hbar; peak in window at 1.140 Ry = 15.51 eV
there Im alpha_xx 66.590 bohr^3, sigma_xx 3.4807 bohr^2
finished without a failed check
```
